\section*{The four-state method for magnetic couplings and their derivatives, part 2}

The four-state method finds the exchange matrix $J_{12}$ of one pair from total energies, all other spins frozen. Hartree atomic units are used; $\mathbf S_i=S\,\mathbf n_i$ with $\mathbf n_i$ a unit vector. The spin model, each pair counted once, is
\begin{equation}
E=E_0+\sum_{i<j}\mathbf S_i\cdot J_{ij}\cdot\mathbf S_j+\sum_i\left(\mathbf S_i\cdot A_i\cdot\mathbf S_i+\mathbf h_i\cdot\mathbf S_i\right).
\label{model}
\end{equation}
Here $J^{ab}=J\,\delta^{ab}+\Gamma^{ab}+\epsilon^{abc}D^c$, with $\Gamma$ symmetric and traceless and $\mathbf D$ the Dzyaloshinskii--Moriya (DM) vector, so $D^z=\tfrac12(J^{xy}-J^{yx})$ and $\Gamma^{xy}=\tfrac12(J^{xy}+J^{yx})$. For $\mathbf S_1=\sigma_1S\mathbf a$, $\mathbf S_2=\sigma_2S\mathbf b$, with signs $\sigma_1,\sigma_2=\pm1$ and unit vectors $\mathbf a,\mathbf b$,
\begin{equation}
E_{\sigma_1\sigma_2}=\sigma_1\sigma_2\,S^2\,\mathbf a\cdot J_{12}\cdot\mathbf b+\sigma_1S\,\mathbf a\cdot\mathbf K_1+\sigma_2S\,\mathbf b\cdot\mathbf K_2+\bar E,
\label{signs}
\end{equation}
where $\mathbf K_i=\mathbf h_i+\sum_{j\neq1,2}J_{ij}\mathbf S_j$ and $\bar E$ is common to the four states. Numbering $++,+-,-+,--$ from 1 to 4,
\begin{equation}
\mathbf a\cdot J_{12}\cdot\mathbf b=\frac{E_1-E_2-E_3+E_4}{4S^2}.
\label{four}
\end{equation}
In a periodic cell this returns $\sum_{\mathbf R}J_{1,2+\mathbf R}$ over supercell translations $\mathbf R$. A term $C(\mathbf S_1\cdot\mathbf S_3)(\mathbf S_3\cdot\mathbf S_2)$ changes the result to
\begin{equation}
\mathbf a\cdot J_{12}\cdot\mathbf b+C\,(\mathbf a\cdot\mathbf S_3)(\mathbf S_3\cdot\mathbf b).
\label{leftover}
\end{equation}
Turning only spin 1 gives
\begin{equation}
\mathbf a\cdot A_1\cdot\mathbf a-\mathbf b\cdot A_1\cdot\mathbf b=\frac{E(+\mathbf a)+E(-\mathbf a)-E(+\mathbf b)-E(-\mathbf b)}{2S^2}.
\label{sia}
\end{equation}
In spin coherent states,
\begin{equation}
\langle\hat{\mathbf S}\cdot A\cdot\hat{\mathbf S}\rangle=S\left(S-\tfrac12\right)\mathbf n\cdot A\cdot\mathbf n+\tfrac S2\,{\rm tr}A ,
\label{coh}
\end{equation}
so the quantum $A$ is the classical one times $S/(S-\frac12)$; an operator $B(\hat{\mathbf S}_1\cdot\hat{\mathbf S}_2)^2$ shifts the four-state $J$ by $-B/2$.

For a coordinate $u$, the gradients $G_\alpha=dE_\alpha/du$ replace $E_\alpha$ in (\ref{four}) to give $\partial J/\partial u$. They have the form $G=G_0+\sigma_1g_1+\sigma_2g_2+\sigma_1\sigma_2S^2J'$, where $J$ means $\mathbf a\cdot J_{12}\cdot\mathbf b$ and a prime is $d/du$. Relaxing each state separately with stiffness $k$ gives
\begin{equation}
J_{\rm relaxed}=J-\frac{G_0J'}{k}-\frac{g_1g_2}{kS^2}.
\label{relax}
\end{equation}
If fields $\boldsymbol\lambda_i$ hold the transverse moments $\mathbf m_i^\perp$ at zero, then with electronic state $\rho$, energy functional $\mathcal E$ and $L=\mathcal E-\sum_i\boldsymbol\lambda_i\cdot\mathbf m_i^\perp$,
\begin{equation}
\frac{dE}{du}=\frac{\partial L}{\partial u}+\frac{\delta L}{\delta\rho}\frac{d\rho}{du}-\sum_i\frac{d\boldsymbol\lambda_i}{du}\cdot\mathbf m_i^\perp=\frac{\partial\mathcal E}{\partial u}-\sum_i\boldsymbol\lambda_i\cdot\frac{\partial\mathbf m_i^\perp}{\partial u}.
\label{hf}
\end{equation}

The first paragraph reversed spin 1 alone in the three-spin example: the energy change $8.25\times10^{-4}E_h$ divided by $2S^2=12.5$ gave $6.6\times10^{-5}E_h$, not the pair's $4.1\times10^{-5}E_h$.

As a first example take three spins $S=5/2$ with chosen constants of roughly 1 meV for the exchange. In units of $10^{-6}E_h$ they are $J_{12}=40$, $J_{13}=25$, $J_{23}=-15$; $\mathbf D_{12}=(0.5,-1,2)$, $D_{13}^y=1.5$, $D_{23}^x=1$; $\Gamma_{12}^{xx}=\Gamma_{12}^{yy}=-0.5$, $\Gamma_{12}^{zz}=1$, $\Gamma_{12}^{xy}=1$; $A_1^{xx}=1.2$, $A_1^{yy}=0.8$, $A_1^{zz}=-2$, $A_1^{xy}=0.4$; $A_2^{zz}=A_3^{zz}=-1$; all other elements are zero. Spin 3 points along $+z$. The energies are mean values of the quantum Hamiltonian in product coherent states, and $4S^2=25$. The fields on the pair are $\mathbf K_1=(-3.75,0,62.5)$ and $\mathbf K_2=(0,2.5,-37.5)$ in the same unit. For $\mathbf a=\mathbf b=\hat{\mathbf z}$ the four energies are $296.25$, $-28.75$, $-528.75$ and $171.25$, so
\begin{equation}
J^{zz}=\frac{296.25+28.75+528.75+171.25}{25}=41 ,
\end{equation}
that is $4.1\times10^{-5}E_h=1.11567\times10^{-3}$ eV, equal to $J_{12}+\Gamma_{12}^{zz}$. The single reversal of the first paragraph is $(E_1-E_3)/12.5=825/12.5=66$, which by (\ref{signs}) is $J^{zz}+K_1^z/S=41+25$. With $J^{xx}=J^{yy}=39.5$ the trace gives $J=(39.5+39.5+41)/3=40$, or $1.08846\times10^{-3}$ eV. The $xy$ states have energies $14.125$, $-35.875$, $-4.625$, $20.375$, and the $yx$ states $-9.75$, $2.75$, $2.75$, $-9.75$:
\begin{align}
J^{xy}&=(14.125+35.875+4.625+20.375)/25=3,\\
J^{yx}&=(-9.75-2.75-2.75-9.75)/25=-1 .
\end{align}
Then $D^z=(3+1)/2=2$, which is $5.44228\times10^{-5}$ eV, and $\Gamma^{xy}=(3-1)/2=1$, which is $2.72114\times10^{-5}$ eV. The $xy$ states alone would have given 3 in place of 2. The $yx$ energies are pairwise equal only because $K_1^y$ and $K_2^x$ happen to vanish. The other axes return $D^x=0.5$ and $D^y=-1$.

For the anisotropy of site 1, spin 2 is held along $+z$, which is allowed here because the Hamiltonian has no biquadratic term. Spin 1 along $+z,-z,+x,-x$ gives $296.25$, $-528.75$, $-103.375$, $-97.125$, so (\ref{sia}) yields $(296.25-528.75+103.375+97.125)/12.5=-32/12.5=-2.56$. The factor $S/(S-\frac12)=1.25$ turns this into $-3.2$, or $-8.70764\times10^{-5}$ eV, which is the input $A^{zz}-A^{xx}=-2-1.2$. The diagonal axes give $-99.25$, $-99.25$, $-107.669$, $-98.8306$, whose combination is $8.00$; division by $2\times12.5$ gives $A^{xy}=0.32$ classically and $0.4$ after the factor, or $1.08846\times10^{-5}$ eV.

Let a ligand coordinate act through $J_{ij}(u)=J_{ij}(1+\eta_{ij}u)$ on the whole matrices, with $\eta_{12}=-1.2$, $\eta_{13}=0.8$, $\eta_{23}=-0.6$ per bohr, and add a spin-independent energy $f_0u+\frac12ku^2$ with $f_0=2\times10^{-4}E_h/$bohr and $k=0.03\,E_h/{\rm bohr}^2=2.9152$ eV/\AA$^2$. In $10^{-6}E_h/$bohr the gradients of the $zz$ states are $73.75$, $576.25$, $438.75$, $-288.75$, and
\begin{equation}
\frac{\partial J^{zz}}{\partial u}=\frac{73.75-576.25-438.75-288.75}{25}=-49.2 ,
\end{equation}
equal to $\eta_{12}J^{zz}=-1.2\times41$ and to $-2.52997\times10^{-3}$ eV/\AA. The other sign combinations of the same gradients give $G_0=200$, $g_1=125$ and $g_2=56.25$. Relaxed separately, the states move by $-0.00246$, $-0.01921$, $-0.01463$ and $+0.00963$ bohr (at most $0.0102$ \AA), their energies become $296.159$, $-34.2844$, $-531.958$, $169.860$, and the combination $1032.261/25$ gives $41.2905$, or $1.12357\times10^{-3}$ eV. Equation (\ref{relax}) accounts for it: $-G_0J'/k=(2\times10^{-4})(4.92\times10^{-5})/0.03=3.28\times10^{-7}E_h$ and $-g_1g_2/kS^2=-(1.25\times10^{-4})(5.625\times10^{-5})/(0.03\times6.25)=-3.75\times10^{-8}E_h$, and $41+0.328-0.0375=41.2905$.

That example obeys the spin model by construction. A small electronic model with prescribed exchange fields shows how deviations from it arise; their size in a given material is a separate question. Take one orbital per site, one electron per site, and the one-particle Hamiltonian $H=T-\frac\Delta2\sum_i\mathbf n_i\cdot\boldsymbol\sigma_i$, where the hopping block from $j$ to $i$ is $T_{ij}=-t_{ij}U_{ij}$, $U=\cos\theta+i\sin\theta\,\mathbf d\cdot\boldsymbol\sigma$, $T_{ji}=T_{ij}^\dagger$, and the unit vector $\mathbf d$ and angle $\theta$ describe spin--orbit coupling on the bond. $E$ is the sum of the $N$ lowest of the $2N$ levels, and $S=\frac12$. At $t=0$ the occupied state on site $i$ has projector $P_i^+$ and the empty one $P_i^-$, with $P_i^\pm=\frac12(1\pm\mathbf n_i\cdot\boldsymbol\sigma)$, separated by $\Delta$. The first-order shift is zero because $T$ has no on-site block. In second order the mutual repulsion of two occupied levels cancels in the sum, and only occupied--empty terms remain. For the bond $12$,
\begin{equation}
E^{(2)}=-\frac{t^2}{\Delta}\left\{{\rm tr}\,[P_1^+UP_2^-U^\dagger]+{\rm tr}\,[P_2^+U^\dagger P_1^-U]\right\}.
\end{equation}
Split a vector $\mathbf v$ into parts along and across $\mathbf d$. The parallel part of $\mathbf v\cdot\boldsymbol\sigma$ commutes with $U$. The perpendicular part anticommutes with $\mathbf d\cdot\boldsymbol\sigma$, so $U\,\mathbf v_\perp\!\cdot\boldsymbol\sigma\,U^\dagger=U^2\,\mathbf v_\perp\!\cdot\boldsymbol\sigma$ with $U^2=\cos2\theta+i\sin2\theta\,\mathbf d\cdot\boldsymbol\sigma$, and $(\mathbf d\cdot\boldsymbol\sigma)(\mathbf v_\perp\!\cdot\boldsymbol\sigma)=i(\mathbf d\times\mathbf v)\cdot\boldsymbol\sigma$. Hence $U\,\mathbf v\cdot\boldsymbol\sigma\,U^\dagger=(R\mathbf v)\cdot\boldsymbol\sigma$ with $R\mathbf v=\cos2\theta\,\mathbf v+(1-\cos2\theta)\,\mathbf d(\mathbf d\cdot\mathbf v)-\sin2\theta\,\mathbf d\times\mathbf v$. Using ${\rm tr}\,\sigma^a=0$ and ${\rm tr}\,\sigma^a\sigma^b=2\delta^{ab}$, the first trace is $\frac14{\rm tr}[(1+\mathbf n_1\cdot\boldsymbol\sigma)(1-R\mathbf n_2\cdot\boldsymbol\sigma)]=\frac12(1-\mathbf n_1\cdot R\mathbf n_2)$. The second, cyclically rearranged to ${\rm tr}[P_1^-UP_2^+U^\dagger]$, has the same value. So $E^{(2)}=-(t^2/\Delta)(1-\mathbf n_1\cdot R\mathbf n_2)$, and since $-\mathbf n_1\cdot(\mathbf d\times\mathbf n_2)=\mathbf d\cdot(\mathbf n_1\times\mathbf n_2)$,
\begin{equation}
S^2J_{12}^{ab}=\frac{t^2}{\Delta}\left[\cos2\theta\,\delta^{ab}+(1-\cos2\theta)\,d^ad^b+\sin2\theta\,\epsilon^{abc}d^c\right].
\label{second}
\end{equation}
At $\theta=0$ this is $J=4t^2/\Delta$, antiferromagnetic. To this order the energy is a sum over bonds of the form (\ref{model}).

Odd orders vanish. Time reversal sends $i\to-i$ and $\boldsymbol\sigma\to-\boldsymbol\sigma$, which leaves $U$ unchanged and reverses the exchange fields, so $E(\mathbf n,T)=E(-\mathbf n,T)$. Also $H(-\mathbf n,T)=-H(\mathbf n,-T)$, and the $N$ lowest levels of $-X$ sum to minus the $N$ highest of $X$, which for traceless $X$ equals the sum of its $N$ lowest. Together, $E(\mathbf n,T)=E(\mathbf n,-T)$. The first correction to (\ref{second}) is thus of order $t^4/\Delta^3$. The dimer with $\theta=0$ shows it exactly. For parallel fields the two occupied levels are $-\frac\Delta2\pm t$ (for $t<\Delta/2$) and sum to $-\Delta$. For antiparallel fields each spin projection has a block with diagonal $\mp\frac\Delta2$ and off-diagonal $-t$, whose lower level is $-\sqrt{\Delta^2/4+t^2}$, and the two sum to $-\sqrt{\Delta^2+4t^2}$. Then (\ref{four}) gives $S^2J=\frac12(\sqrt{\Delta^2+4t^2}-\Delta)=t^2/\Delta-t^4/\Delta^3+\dots$ With a third site, the four-hop path $1\to3\to2\to3\to1$ passes sites 1 and 2 once and site 3 twice, so it can be linear in $\mathbf n_1$ and $\mathbf n_2$ and quadratic in $\mathbf n_3$, which is the structure of (\ref{leftover}), with a size proportional to $t_{13}^2t_{23}^2/\Delta^3$. The prefactor is not small: for the fixed fields used here, at $\theta=0$ and small hopping, the term in the energy is $5\,(t_{13}^2t_{23}^2/\Delta^3)(\mathbf n_1\cdot\mathbf n_3)(\mathbf n_3\cdot\mathbf n_2)$.

The chosen inputs are $\Delta=0.15\,E_h=4.08171$ eV and $t=t_0e^{-q(r-r_0)}$ with $t_0=0.012\,E_h$, $r_0=7$ bohr $=3.7042$ \AA, $q=0.5$ per bohr; atoms at $(u,0)$, $(7,0)$, $(2,6.5)$ bohr; $\theta=0.10,\,0.05,\,0.08$ about $z,y,x$ for bonds $12,13,23$. At $u=0$ the hoppings are $0.012$, $0.0132572$ and $0.00658373\,E_h$. With $\mathbf n_3=+\hat{\mathbf z}$ and $4S^2=1$, the $zz$ energies give $J^{zz}=-0.225010+0.227499+0.229210-0.227902=3.797\times10^{-3}E_h$, more precisely $3.79667\times10^{-3}E_h=0.103313$ eV, against $0.012^2/(0.15\times0.25)=3.84\times10^{-3}E_h$ from (\ref{second}) and $3.81573\times10^{-3}E_h$ for the exact dimer. Turning the spectator to $\hat{\mathbf x}$ changes the result to $3.75042\times10^{-3}E_h$, about one per cent lower, which (\ref{model}) forbids; this is the surviving multi-spin term. $J^{xx}$ is $3.67474\times10^{-3}E_h$ against $3.76346\times10^{-3}E_h$. The off-diagonal elements are $J^{xy}=7.49713\times10^{-4}$ and $J^{yx}=-7.49979\times10^{-4}E_h$, so $D^z=7.49846\times10^{-4}E_h=0.0204044$ eV against $7.62890\times10^{-4}E_h$. Their magnitudes differ slightly, so a small $\Gamma^{xy}$ appears that (\ref{second}), with $\mathbf d=\hat{\mathbf z}$, does not contain; it comes from the spectator, since for the pair alone a rotation of the spin axes on site 2 removes $U$, the energy depends only on $\mathbf n_1\cdot R\mathbf n_2$, and $\hat{\mathbf x}\cdot R\hat{\mathbf y}=-\hat{\mathbf y}\cdot R\hat{\mathbf x}=\sin2\theta$ makes $J^{xy}=-J^{yx}$ at every order. For $\mathbf n_3=\hat{\mathbf z}$ it also needs the spin--orbit coupling on the spectator's bonds: with those two angles set to zero, symmetry under rotation about $z$ makes $\Gamma^{xy}$ vanish. With $\mathbf n_3=\hat{\mathbf x}$ that symmetry is lost and $\Gamma^{xy}=2.9\times10^{-7}E_h$ even then. When all hoppings are scaled by $\frac14$ and by $\frac18$, the norm of the difference between the exact and second-order matrices is $5.1919\times10^{-7}$ and $3.2435\times10^{-8}E_h$, a ratio of $16.007$, as $t^4$ scaling requires.

Moving atom 1 along $x$ changes both of its bonds, $dt_{12}/du=6.0\times10^{-3}$ and $dt_{13}/du=1.94937\times10^{-3}E_h/$bohr. The mean values $\langle\partial T/\partial u\rangle$ in the four $zz$ states, in $10^{-3}E_h/$bohr, combine to $-0.00193+1.91004+2.54073-0.69656=3.75228$, or $0.192950$ eV/\AA, and a central difference of four-state values of $J^{zz}$ with step $10^{-3}$ bohr gives the same $3.75228$. Second order predicts $2(t'/t)J^{zz}=3.84$, with no trace of $dt_{13}/du$. For the DM component both routes give $\partial D^z/\partial u=7.42653\times10^{-4}E_h/$bohr $=0.0381888$ eV/\AA. In these numbers the exchange fields are fixed along $\mathbf n_i$ and the moments may tilt a little. Adding transverse fields $-\boldsymbol\lambda_i\cdot\boldsymbol\sigma_i$ until the moments $\langle\boldsymbol\sigma_i\rangle$ themselves lie along $\mathbf n_i$ needs up to $1.49477\times10^{-3}E_h$ in the first $xy$ state and changes $J^{xy}$ from $7.49713$ to $7.50514\times10^{-4}E_h$, so the two ways of fixing a direction define different constants. The multi-spin term is affected more strongly: with constrained moments, turning the spectator from $\hat{\mathbf z}$ to $\hat{\mathbf x}$ lowers $J^{zz}$ from $3.79670\times10^{-3}$ to $3.77035\times10^{-3}E_h$, which is 0.7 per cent in place of 1.2. The moment operator does not depend on $u$ in this model, the last term of (\ref{hf}) is absent, and $\langle\partial T/\partial u\rangle$ and the finite difference agree on $\partial J^{xy}/\partial u=7.44271\times10^{-4}E_h/$bohr.

The numerical check below expands (\ref{leftover}) and (\ref{sia}) symbolically for three spins with general matrices, fields, biquadratic and three-site terms. It recovers the full exchange matrix of one pair in a random six-site model from explicit energy sums, and the image sums in a periodic chain. It tests (\ref{coh}) and the $-B/2$ shift with spin matrices, builds the trimer Hamiltonian from dot and cross products of spin operators and compares the extracted constants with the inputs, and compares (\ref{relax}) with a numerical minimization. For the electronic model it compares diagonalization with (\ref{second}) and with the dimer formula and its derivative, and Hellmann--Feynman gradients with finite differences, with and without constraining fields.

\section*{Table of computed values}
\begin{verbatim}
1 Eh = 27.211386 eV, 1 bohr = 0.529177 A
A: S = 2.5, S3 along +z, 4S^2 = 25.0, 2S^2 = 12.5, S/(S-1/2) = 1.25
input J12 J13 J23: 4.00000e-05 2.50000e-05 -1.50000e-05 Eh = 1.08846e-03 6.80285e-04 -4.08171e-04 eV
input D12: 5.00000e-07 -1.00000e-06 2.00000e-06 Eh = 1.36057e-05 -2.72114e-05 5.44228e-05 eV
input D13y D23x: 1.50000e-06 1.00000e-06 Eh = 4.08171e-05 2.72114e-05 eV
input Gamma12 xx=yy zz xy: -5.00000e-07 1.00000e-06 1.00000e-06 Eh = -1.36057e-05 2.72114e-05 2.72114e-05 eV
input A1 xx yy zz xy: 1.20000e-06 8.00000e-07 -2.00000e-06 4.00000e-07 Eh = 3.26537e-05 2.17691e-05 -5.44228e-05 1.08846e-05 eV
input A2zz=A3zz: -1.00000e-06 Eh = -2.72114e-05 eV
input eta12 13 23: [-1.2  0.8 -0.6] 1/bohr = [-2.2677  1.5118 -1.1338] 1/A
input k: 0.03 Eh/bohr^2 = 2.9152 eV/A^2
input f0 = G0: 2.00000e-04 Eh/bohr = 1.02844e-02 eV/A
K1: -3.75000e-06 0.00000e+00 6.25000e-05 Eh = -1.02043e-04 0.00000e+00 1.70071e-03 eV
K2: 0.00000e+00 2.50000e-06 -3.75000e-05 Eh = 0.00000e+00 6.80285e-05 -1.02043e-03 eV
E1..E4 zz: 2.96250e-04 -2.87500e-05 -5.28750e-04 1.71250e-04 Eh = 8.06137e-03 -7.82327e-04 -1.43880e-02 4.65995e-03 eV
J^zz: 4.10000e-05 Eh = 1.11567e-03 eV
E1..E4 xy: 1.41250e-05 -3.58750e-05 -4.62500e-06 2.03750e-05 Eh = 3.84361e-04 -9.76208e-04 -1.25853e-04 5.54432e-04 eV
J^xy: 3.00000e-06 Eh = 8.16342e-05 eV
E1..E4 yx: -9.75000e-06 2.75000e-06 2.75000e-06 -9.75000e-06 Eh = -2.65311e-04 7.48313e-05 7.48313e-05 -2.65311e-04 eV
J^yx: -1.00000e-06 Eh = -2.72114e-05 eV
J^xx J^yy, J iso: 3.95000e-05 3.95000e-05 4.00000e-05 Eh = 1.07485e-03 1.07485e-03 1.08846e-03 eV
D12 extracted: 5.00000e-07 -1.00000e-06 2.00000e-06 Eh = 1.36057e-05 -2.72114e-05 5.44228e-05 eV
Gamma^xy extracted: 1.00000e-06 Eh = 2.72114e-05 eV
E(+z -z +x -x), S2 +z: 2.96250e-04 -5.28750e-04 -1.03375e-04 -9.71250e-05 Eh = 8.06137e-03 -1.43880e-02 -2.81298e-03 -2.64291e-03 eV
Azz-Axx classical, quantum: -2.56000e-06 -3.20000e-06 Eh = -6.96611e-05 -8.70764e-05 eV
E(+-(x+y), +-(x-y)): -9.92500e-05 -9.92500e-05 -1.07669e-04 -9.88306e-05 Eh = -2.70073e-03 -2.70073e-03 -2.92983e-03 -2.68932e-03 eV
Axy classical, quantum: 3.20000e-07 4.00000e-07 Eh = 8.70764e-06 1.08846e-05 eV
G1..G4 zz: 7.37500e-05 5.76250e-04 4.38750e-04 -2.88750e-04 Eh/bohr = 3.79238e-03 2.96320e-02 2.25614e-02 -1.48481e-02 eV/A
dJ^zz/du: -4.92000e-05 Eh/bohr = -2.52997e-03 eV/A
g1 g2: 1.25000e-04 5.62500e-05 Eh/bohr = 6.42776e-03 2.89249e-03 eV/A
relaxed u1..u4: -2.45833e-03 -1.92083e-02 -1.46250e-02 9.62500e-03 bohr = -1.30089e-03 -1.01646e-02 -7.73922e-03 5.09333e-03 A
relaxed E1..E4: 2.96159e-04 -3.42844e-05 -5.31958e-04 1.69860e-04 Eh = 8.05891e-03 -9.32926e-04 -1.44753e-02 4.62214e-03 eV
J^zz relaxed: 4.12905e-05 Eh = 1.12357e-03 eV
shift from G0, from g1 g2: 3.28000e-07 -3.75000e-08 Eh = 8.92533e-06 -1.02043e-06 eV
B: S = 1/2, atoms (u,0) (7,0) (2,6.5) bohr, n3 = +z, FD step 1e-3 bohr
input theta12 13 23: 0.10 0.05 0.08 rad, axes d: z y x
input Delta t0: 1.50000e-01 1.20000e-02 Eh = 4.08171e+00 3.26537e-01 eV
input r0 = 7.0 bohr = 3.7042 A, q = 0.5 1/bohr = 0.9449 1/A
r12 r13 r23: 7.00000e+00 6.80074e+00 8.20061e+00 bohr = 3.70424e+00 3.59879e+00 4.33958e+00 A
t12 t13 t23: 1.20000e-02 1.32572e-02 6.58373e-03 Eh = 3.26537e-01 3.60746e-01 1.79152e-01 eV
dt12/du dt13/du: 6.00000e-03 1.94937e-03 Eh/bohr = 3.08532e-01 1.00241e-01 eV/A
E1..E4 zz: -2.25010e-01 -2.27499e-01 -2.29210e-01 -2.27902e-01 Eh = -6.12283e+00 -6.19055e+00 -6.23712e+00 -6.20153e+00 eV
J^zz exact, 2nd order: 3.79667e-03 3.84000e-03 Eh = 1.03313e-01 1.04492e-01 eV
J^xx exact, 2nd order: 3.67474e-03 3.76346e-03 Eh = 9.99947e-02 1.02409e-01 eV
J^xy J^yx exact: 7.49713e-04 -7.49979e-04 Eh = 2.04007e-02 -2.04080e-02 eV
D^z exact, 2nd order: 7.49846e-04 7.62890e-04 Eh = 2.04044e-02 2.07593e-02 eV
J^zz with n3 = x: 3.75042e-03 Eh = 1.02054e-01 eV
dimer theta=0 J: 3.81573e-03 Eh = 1.03831e-01 eV
error norm at t x 1/4, 1/8: 5.1919e-07 3.2435e-08 Eh, ratio 16.007
G1..G4 zz: -1.93092e-06 -1.91004e-03 -2.54073e-03 -6.96560e-04 Eh/bohr = -9.92920e-05 -9.82184e-02 -1.30649e-01 -3.58186e-02 eV/A
dJ^zz/du HF, FD: 3.75228e-03 3.75228e-03 Eh/bohr = 1.92950e-01 1.92950e-01 eV/A
dJ^zz/du 2nd order: 3.84000e-03 Eh/bohr = 1.97461e-01 eV/A
dD^z/du HF, FD: 7.42653e-04 7.42653e-04 Eh/bohr = 3.81888e-02 3.81888e-02 eV/A
constrained J^xy, max|lambda| (++): 7.50514e-04 1.49477e-03 Eh = 2.04225e-02 4.06748e-02 eV
constrained dJ^xy/du HF, FD: 7.44271e-04 7.44271e-04 Eh/bohr = 3.82719e-02 3.82720e-02 eV/A
\end{verbatim}
